# Why Tetrahedral Dipolar Couplings Cancel in the SiC Silicon Vacancy: a numerical check

```python
# Result under test: the dipolar tensors of the six edges of a regular tetrahedron
# sum to zero, so the S = 3/2 silicon vacancy (five electrons in four carbon lobes)
# has no first-order dipolar zero-field splitting in Td symmetry. In weak C3v distortion
#   D = (K/r^3) * [ (3/4)*eps + (sqrt(6)/8)*(u/r) ],   H = D*(Sz^2 - S(S+1)/3)
# K   = mu0 g^2 muB^2/(4 pi h), r = edge length, z = trigonal axis
# eps = basal minus axial spin population per carbon, eps ~ -v/(2G) at fixed hopping
# u   = outward shift of the axial carbon, v = energy shift of its lobe, G = a1-t2 gap
# The hopping is held fixed throughout. Moving the axial carbon outward also weakens its
# hopping, which lowers eps and can reverse the sign of the response of D to u.
import numpy as np
from itertools import combinations
from scipy import constants as const
from scipy.linalg import expm
from pyscf import gto

rng = np.random.default_rng(5)
g_e = abs(const.physical_constants['electron g factor'][0])
mu_B = const.physical_constants['Bohr magneton'][0]
bohr_nm = const.physical_constants['Bohr radius'][0] * 1e9
K = const.mu_0 / (4*np.pi) * (g_e*mu_B)**2 / const.h * 1e27 * 1e-6   # MHz nm^3
eV_MHz = const.e / const.h * 1e-6
PAIRS = list(combinations(range(4), 2))

# ---------- example inputs ----------
R = 0.205        # nm, vacancy to carbon
u_ex = 0.002     # nm
v_ex = -0.040    # eV
G = 1.0          # eV
U = 3.0          # eV, on-site repulsion
zeta = 0.004     # eV, rough carbon 2p spin-orbit constant
T_use = 300.0    # K


def tetrahedron(radius, shift=0.0):
    """Site 0 on the z axis, sites 1-3 the basal triangle, vacancy at the origin."""
    ring = 2*np.sqrt(2)/3*radius
    angles = 2*np.pi*np.arange(3)/3
    basal = [[ring*np.cos(a), ring*np.sin(a), -radius/3] for a in angles]
    return np.array([[0, 0, radius + shift]] + basal)


def pair_tensor(a, b):
    d = a - b
    dist = np.linalg.norm(d)
    return (np.eye(3) - 3*np.outer(d, d)/dist**2) / dist**3


# ---------- the geometric sum ----------
ideal = tetrahedron(R)
edges = [np.linalg.norm(ideal[p] - ideal[q]) for p, q in PAIRS]
r = edges[0]
assert np.allclose(edges, r, rtol=1e-12)
edge_sum = sum(pair_tensor(ideal[p], ideal[q]) for p, q in PAIRS) * r**3
assert np.max(abs(edge_sum)) < 1e-12
cube = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]], float)


def angular_factors(axis):
    n = np.array(axis, float) / np.linalg.norm(axis)
    out = []
    for p, q in PAIRS:
        e = cube[p] - cube[q]
        out.append(1 - 3*(e @ n)**2/(e @ e))
    return np.sort(out)


f111, f001 = angular_factors([1, 1, 1]), angular_factors([0, 0, 1])
assert np.allclose(f111, [-1, -1, -1, 1, 1, 1])
assert np.allclose(f001, [-.5, -.5, -.5, -.5, 1, 1])
square = np.array([[0, 0, 0], [1, 0, 0], [1, 1, 0], [0, 1, 0]], float)
square_sum = sum(pair_tensor(square[p], square[q]) for p, q in PAIRS)
assert abs(square_sum[2, 2]) > 1      # the cancellation is not generic

# ---------- Fock space: modes 0-3 spin up, 4-7 spin down ----------
lower2, parity2 = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.])
c = []
for k in range(8):
    op = np.eye(1)
    for m in range(8):
        op = np.kron(op, parity2 if m < k else lower2 if m == k else np.eye(2))
    c.append(op)
num = [x.T @ x for x in c]
spin = []
for p in range(4):
    raising = c[p].T @ c[p + 4]
    spin.append([(raising + raising.T)/2, (raising - raising.T)/2j,
                 (num[p] - num[p + 4])/2])
S_minus = sum(c[p + 4].T @ c[p] for p in range(4))
N_diag = np.diag(sum(num))
Sz_diag = np.diag(sum(s[2] for s in spin))


def one_particle(site_shifts):
    return -G/4*(np.ones((4, 4)) - np.eye(4)) + np.diag(site_shifts)


def quartet_top(site_shifts):
    """Lowest five-electron state with Ms = 3/2, on-site repulsion included."""
    h = one_particle(site_shifts)
    H = U*sum(num[p] @ num[p + 4] for p in range(4))
    for s in (0, 4):
        for p in range(4):
            for q in range(4):
                H = H + h[p, q]*(c[p + s].T @ c[q + s])
    idx = np.where((abs(N_diag - 5) < 1e-9) & (abs(Sz_diag - 1.5) < 1e-9))[0]
    vec = np.linalg.eigh(H[np.ix_(idx, idx)])[1][:, 0]
    top = np.zeros(256)
    top[idx] = vec
    return top


def dipolar_operator(pos):
    H = np.zeros((256, 256), complex)
    for p, q in PAIRS:
        t = K*pair_tensor(pos[p], pos[q])
        for a in range(3):
            H += spin[p][a] @ sum(t[a, b]*spin[q][b] for b in range(3))
    return H


def multiplet(top, S):
    states = [top]
    for _ in range(int(round(2*S))):
        nxt = S_minus @ states[-1]
        states.append(nxt/np.linalg.norm(nxt))
    return np.array(states).T


def spin_matrix(pos, top, S):
    st = multiplet(top, S)
    return st.T @ dipolar_operator(pos) @ st


def D_from_matrix(M, S):
    return (M[0, 0] - M[1, 1]).real/(2*S - 1)


scale = K/r**3
top_Td = quartet_top(np.zeros(4))
M_Td = spin_matrix(ideal, top_Td, 1.5)
assert np.max(abs(M_Td)) < 1e-9*scale
top_S2 = np.zeros(256)
top_S2[np.where((abs(N_diag - 4) < 1e-9) & (abs(Sz_diag - 2) < 1e-9))[0][0]] = 1
assert np.max(abs(spin_matrix(ideal, top_S2, 2))) < 1e-9*scale

# lone pair along z, other two sites empty
vacuum = np.zeros(256)
vacuum[0] = 1
pair_pos = np.array([[0, 0, 0], [0, 0, r], [5., 0, 0], [0, 5., 0]])
D_pair = D_from_matrix(spin_matrix(pair_pos, c[0].T @ c[1].T @ vacuum, 1), 1)
assert np.isclose(D_pair, -1.5*scale, rtol=1e-10)

# three spins on the basal face, axial lobe doubly filled
face = c[0].T @ c[1].T @ c[2].T @ c[3].T @ c[4].T @ vacuum
D_face = D_from_matrix(spin_matrix(ideal, face, 1.5), 1.5)
assert np.isclose(D_face, 0.75*scale, rtol=1e-10)

# pair weights for an arbitrary asymmetric vacancy
shifts = rng.normal(size=4)*0.3
d_any = np.linalg.eigh(one_particle(shifts))[1][:, 0]
top_any = quartet_top(shifts)
for p, q in PAIRS:
    w = 4*top_any @ (spin[p][2] @ spin[q][2]).real @ top_any
    assert np.isclose(w, 1 - d_any[p]**2 - d_any[q]**2, atol=1e-10)


def spin_populations(top):
    return np.array([2*top @ spin[p][2] @ top for p in range(4)])


def D_many_body(u, v):
    top = quartet_top(np.array([v, 0, 0, 0]))
    M = spin_matrix(tetrahedron(R, u), top, 1.5)
    D = D_from_matrix(M, 1.5)
    m = np.array([1.5, .5, -.5, -1.5])
    assert np.allclose(M, D*np.diag(m**2 - 1.25), atol=1e-8*scale)
    pop = spin_populations(top)
    return D, pop[1] - pop[0], pop


def D_formula(u, eps):
    return scale*(0.75*eps + np.sqrt(6)/8*u/r)


# first-order laws, each cause alone and small
D_v, eps_v, _ = D_many_body(0.0, -4e-4)
assert np.isclose(eps_v, 4e-4/(2*G), rtol=2e-3)
assert np.isclose(D_v, D_formula(0, 4e-4/(2*G)), rtol=2e-3)
D_u, _, _ = D_many_body(2e-5, 0.0)
assert np.isclose(D_u, D_formula(2e-5, 0), rtol=2e-3)

D_ex, eps_ex, pop_ex = D_many_body(u_ex, v_ex)
eps_lin = -v_ex/(2*G)
D_lin = D_formula(u_ex, eps_lin)
assert np.isclose(D_ex, D_lin, rtol=0.1)   # second order in v/G and u/r remains

# ---------- symmetry: no time-even mechanism splits a spin-3/2 quartet in Td ----------
m = np.array([1.5, .5, -.5, -1.5])
up = np.diag(np.sqrt(3.75 - m[1:]*(m[1:] + 1)), 1)
S32 = [(up + up.T)/2, (up - up.T)/2j, np.diag(m)]


def rotation(axis, angle):
    n = np.array(axis, float)/np.linalg.norm(axis)
    return expm(-1j*angle*sum(n[a]*S32[a] for a in range(3)))


third = 2*np.pi/3
group_T = [np.eye(4)] + [rotation(a, s*third) for a in cube for s in (1, -1)]
group_T += [rotation(a, np.pi) for a in np.eye(3)]
group_C3 = [np.eye(4)] + [rotation(cube[0], s*third) for s in (1, -1)]
X = rng.normal(size=(4, 4)) + 1j*rng.normal(size=(4, 4))
X = X + X.conj().T
flip = rotation([0, 1, 0], np.pi)
X = (X + flip @ X.conj() @ flip.conj().T)/2


def splitting(group):
    avg = sum(g @ X @ g.conj().T for g in group)/len(group)
    return np.ptp(np.linalg.eigvalsh(avg))


split_T, split_C3 = splitting(group_T), splitting(group_C3)
assert split_T < 1e-10 and split_C3 > 1e-3


# ---------- finite carbon sp3 lobes with overlap and exchange ----------
def carbon_mol(pos):
    return gto.M(atom=[['C', tuple(10*x)] for x in pos], basis='sto-3g',
                 unit='Angstrom', verbose=0)


def dipole_integrals(mol, C):
    """Integrals of (delta_ab - 3 n_a n_b)/r12^3 over orbital products, bohr^-3."""
    n = mol.nao
    A = mol.intor('int2e_ipip1').reshape(3, 3, n, n, n, n)
    V = mol.intor('int2e_ipvip1').reshape(3, 3, n, n, n, n)
    B = A + V
    B = B + B.transpose(0, 1, 3, 2, 4, 5)
    M = np.einsum('xyijkl,ip,jq,kr,ls->xypqrs', B, C, C, C, C, optimize=True)
    trace = np.einsum('xxpqrs->pqrs', M)
    return -(M - np.einsum('xy,pqrs->xypqrs', np.eye(3), trace)/3)


def lobes(mol, pos):
    S = mol.intor('int1e_ovlp')
    C = np.zeros((mol.nao, 4))
    for p in range(4):
        o = 5*p
        s12 = S[o, o + 1]
        C[o + 1, p] = 0.5/np.sqrt(1 - s12**2)
        C[o, p] = -s12*C[o + 1, p]
        C[o + 2:o + 5, p] = -np.sqrt(3)/2*pos[p]/np.linalg.norm(pos[p])
    O = C.T @ S @ C
    w, Y = np.linalg.eigh(O)
    return C, C @ (Y/np.sqrt(w)) @ Y.T, O[0, 1]


def D_lobes(T, d):
    P = np.eye(4) - np.outer(d, d)
    direct = np.einsum('pq,rs,xypqrs->xy', P, P, T, optimize=True)
    exchange = np.einsum('pr,qs,xypqrs->xy', P, P, T, optimize=True)
    tensor = K/bohr_nm**3/6*0.5*(direct - exchange)
    return 1.5*tensor[2, 2], tensor


mol0 = carbon_mol(ideal)
core = np.zeros((mol0.nao, 4))
for p in range(4):
    core[5*p, p] = 1
T_core = dipole_integrals(mol0, core)
point = pair_tensor(ideal[0]/bohr_nm, ideal[1]/bohr_nm)
assert np.allclose(T_core[:, :, 0, 0, 1, 1], point, atol=1e-5*np.max(abs(point)))

raw, C0, overlap = lobes(mol0, ideal)
z_ao = mol0.intor('int1e_r')[2]*bohr_nm
inward = R - raw[:, 0] @ z_ao @ raw[:, 0]
assert inward > 0
T0 = dipole_integrals(mol0, C0)
_, tensor_Td = D_lobes(T0, np.full(4, 0.5))
assert np.max(abs(tensor_Td)) < 1e-6*scale
D_face_lobes, _ = D_lobes(T0, np.array([1., 0, 0, 0]))
pos_ex = tetrahedron(R, u_ex)
mol1 = carbon_mol(pos_ex)
T1 = dipole_integrals(mol1, lobes(mol1, pos_ex)[1])
d_ex = np.sqrt(1 - pop_ex)
D_ex_lobes, _ = D_lobes(T1, d_ex)
D_pop_lobes, _ = D_lobes(T0, d_ex)
D_shift_lobes, _ = D_lobes(T1, np.full(4, 0.5))

# ---------- other neglected effects ----------
# In Td, orbital angular momentum has no matrix element between a1 and t2, so
# zeta^2/(9G) is only a formal scale, and its product with eps does not estimate
# the trigonal spin-orbit part.
so_full = zeta**2/(9*G)*eV_MHz
so_aniso = so_full*eps_ex
second_order = scale**2/(G*eV_MHz)
thermal = const.h*2*abs(D_ex)*1e6/(const.k*T_use)

print("INPUTS")
print(f"vacancy-carbon distance R = {R:.3f} nm")
print(f"axial carbon outward shift u = {u_ex:.3f} nm")
print(f"axial lobe energy shift v = {v_ex*1e3:.0f} meV")
print(f"a1-t2 gap G = {G:.1f} eV; on-site repulsion U = {U:.1f} eV")
print("GEOMETRY AND CANCELLATION")
print(f"carbon-carbon edge r = {r:.4f} nm")
print("factors 1-3cos^2 along [111]:", np.round(f111, 3))
print("factors 1-3cos^2 along [001]:", np.round(f001, 3))
print(f"largest element of edge sum times r^3 = {np.max(abs(edge_sum)):.1e}")
print(f"planar square, side 1: zz element of sum = {square_sum[2, 2]:.3f}")
print("DIPOLAR SCALES (point lobes)")
print(f"K = {K:.3f} MHz nm^3")
print(f"K/r^3 = {scale:.1f} MHz")
print(f"D of a lone parallel pair (S=1) = {D_pair:.1f} MHz")
print(f"D of three spins frozen on a face = {D_face:.1f} MHz")
print(f"largest quartet matrix element in Td = {np.max(abs(M_Td)):.1e} MHz")
print("DISTORTED VACANCY (point lobes, hopping held fixed)")
print(f"eps, first order = {eps_lin:.4f}; from diagonalization = {eps_ex:.4f}")
print(f"spin population axial = {pop_ex[0]:.4f}, basal = {pop_ex[1]:.4f}")
print(f"D from unequal sharing, first order = {D_formula(0, eps_lin):.2f} MHz")
print(f"D from displacement, first order = {D_formula(u_ex, 0):.2f} MHz")
print(f"D total, first order = {D_lin:.2f} MHz")
print(f"D total, five-electron calculation = {D_ex:.2f} MHz")
print(f"splitting 2D, five-electron calculation = {2*D_ex:.1f} MHz")
print(f"splitting 2D in energy = {2*D_ex/eV_MHz*1e9:.1f} neV")
print(f"D / D(frozen face) = {D_ex/D_face:.4f}")
print("SYMMETRY TEST, random time-even quartet Hamiltonian")
print(f"splitting after averaging over T = {split_T:.1e} (arb. units)")
print(f"splitting after averaging over C3 = {split_C3:.3f} (arb. units)")
print("NEGLECTED: FINITE LOBES (sp3, STO-3G, overlap and exchange)")
print(f"lobe centroid shift toward vacancy = {inward:.4f} nm")
print(f"overlap of two lobes before orthogonalization = {overlap:.3f}")
print(f"largest D-tensor element in Td = {np.max(abs(tensor_Td)):.1e} MHz")
print(f"D frozen face, finite lobes = {D_face_lobes:.1f} MHz")
print(f"D unequal sharing only, finite lobes = {D_pop_lobes:.2f} MHz")
print(f"D displacement only, finite lobes = {D_shift_lobes:.2f} MHz")
print(f"D example, finite lobes = {D_ex_lobes:.2f} MHz")
print("NEGLECTED: OTHER EFFECTS")
print(f"carbon spin-orbit constant (rough) = {zeta*1e3:.0f} meV")
print(f"formal spin-orbit scale zeta^2/(9G) = {so_full:.0f} MHz")
print(f"same times eps (not an estimate of the C3v part) = {so_aniso:.1f} MHz")
print(f"second-order dipolar scale (K/r^3)^2/G = {second_order:.4f} MHz")
print(f"2D/(kT) at {T_use:.0f} K = {thermal:.1e}")
print("checks complete")
```

Output:

```
INPUTS
vacancy-carbon distance R = 0.205 nm
axial carbon outward shift u = 0.002 nm
axial lobe energy shift v = -40 meV
a1-t2 gap G = 1.0 eV; on-site repulsion U = 3.0 eV
GEOMETRY AND CANCELLATION
carbon-carbon edge r = 0.3348 nm
factors 1-3cos^2 along [111]: [-1. -1. -1.  1.  1.  1.]
factors 1-3cos^2 along [001]: [-0.5 -0.5 -0.5 -0.5  1.   1. ]
largest element of edge sum times r^3 = 5.3e-16
planar square, side 1: zz element of sum = 4.707
DIPOLAR SCALES (point lobes)
K = 52.041 MHz nm^3
K/r^3 = 1387.2 MHz
D of a lone parallel pair (S=1) = -2080.8 MHz
D of three spins frozen on a face = 1040.4 MHz
largest quartet matrix element in Td = 1.3e-13 MHz
DISTORTED VACANCY (point lobes, hopping held fixed)
eps, first order = 0.0200; from diagonalization = 0.0206
spin population axial = 0.7345, basal = 0.7552
D from unequal sharing, first order = 20.81 MHz
D from displacement, first order = 2.54 MHz
D total, first order = 23.35 MHz
D total, five-electron calculation = 23.96 MHz
splitting 2D, five-electron calculation = 47.9 MHz
splitting 2D in energy = 198.2 neV
D / D(frozen face) = 0.0230
SYMMETRY TEST, random time-even quartet Hamiltonian
splitting after averaging over T = 1.3e-15 (arb. units)
splitting after averaging over C3 = 1.836 (arb. units)
NEGLECTED: FINITE LOBES (sp3, STO-3G, overlap and exchange)
lobe centroid shift toward vacancy = 0.0388 nm
overlap of two lobes before orthogonalization = 0.020
largest D-tensor element in Td = 4.4e-12 MHz
D frozen face, finite lobes = 1994.9 MHz
D unequal sharing only, finite lobes = 40.40 MHz
D displacement only, finite lobes = 6.39 MHz
D example, finite lobes = 46.71 MHz
NEGLECTED: OTHER EFFECTS
carbon spin-orbit constant (rough) = 4 meV
formal spin-orbit scale zeta^2/(9G) = 430 MHz
same times eps (not an estimate of the C3v part) = 8.9 MHz
second-order dipolar scale (K/r^3)^2/G = 0.0080 MHz
2D/(kT) at 300 K = 7.7e-06
checks complete
```
